# An Imaginary Harmonic Phonon Does Not Forbid Hot Cubic HfO2: verification in Python

```python
"""
Result under test: a crystal whose cubic structure has an imaginary harmonic
phonon can have a cubic average structure when hot.
u: oxygen displacement amplitude in one HfO2 unit (nm); Q: its mean over cells.
Energy = sum[(J-A)u^2/2 + B u^4/4] - J(sum u)^2/(2N), with A, B > 0.
Static curvature at Q=0 is -A; free-energy curvature is kT/<u^2>_local - J.
Energies are in eV, lengths in nm, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

k = const.k / const.e
depth, u0, T_hot, T_cold = 0.09, 0.03, 2900.0, 1500.0
A = 4 * depth / u0**2
B = A / u0**2
J = 1.5 * A
mass = 2 * 15.999 * const.atomic_mass
grid = np.linspace(-0.4, 0.4, 4001)
du = grid[1] - grid[0]


def potential(u, a=A, b=B, j=J):
    square = u * u
    return 0.5 * (j - a) * square + 0.25 * b * square * square


V_grid = potential(grid)


def local_average(T, field=0.0, V=V_grid):
    """Return -kT ln Z, mean displacement, mean potential, weights."""
    tilted = V - field * grid
    lowest = tilted.min()
    weight = np.exp(-(tilted - lowest) / (k * T))
    total = weight.sum()
    free = lowest - k * T * np.log(total * du)
    weight = weight / total
    return free, weight @ grid, weight @ V, weight


def curvature(T, a=A, b=B, j=J):
    weight = local_average(T, 0.0, potential(grid, a, b, j))[3]
    return k * T / (weight @ grid**2) - j


def constrained(Q, T):
    """Free energy and internal energy per cell at fixed mean Q."""
    if Q == 0:
        field = 0.0
    else:
        field = brentq(lambda h: local_average(T, h)[1] - Q, -400, 400,
                       xtol=1e-12)
    free, _, energy, _ = local_average(T, field)
    return free + field * Q - J * Q**2 / 2, energy - J * Q**2 / 2


def even_curvature(function, step=0.001):
    """Second derivative at zero of an even function, extrapolated in step."""
    center = function(0.0)
    coarse = 2 * (function(step) - center) / step**2
    fine = 2 * (function(step / 2) - center) / (step / 2)**2
    return (4 * fine - coarse) / 3


def frequency_THz(stiffness):
    return np.sqrt(stiffness * const.e * 1e18 / mass) / (2 * np.pi * 1e12)


# Static distortion energy, minimized numerically.
static = minimize_scalar(lambda u: potential(u) - J * u**2 / 2,
                         bounds=(0.001, 0.08), method="bounded",
                         options={"xatol": 1e-10})
assert abs(static.x - u0) < 1e-6 and abs(static.fun + depth) < 1e-9


# Harmonic spectrum from energy differences on a short-range lattice.
def lattice_energy(u):
    bonds = sum(np.sum(u * np.roll(u, 1, axis=axis)) for axis in range(3))
    return potential(u).sum() - J / 6 * bonds


row = np.zeros((4, 4, 4))
small = 1e-4
for site in np.ndindex(row.shape):
    for sign_a in (-1, 1):
        for sign_b in (-1, 1):
            displacement = np.zeros(row.shape)
            displacement[0, 0, 0] += sign_a * small
            displacement[site] += sign_b * small
            row[site] += (sign_a * sign_b * lattice_energy(displacement)
                          / (4 * small**2))
spectrum = np.fft.fftn(row).real
unstable_modes = int(np.sum(spectrum < -1.0))
assert abs(spectrum[0, 0, 0] + A) < 0.05
assert abs(spectrum.min() + A) < 0.05

# Exact long-range model: curvature, transition and global minimum.
Tc = brentq(curvature, 500, 8000)
hot_curvature = curvature(T_hot)
numeric_hot = even_curvature(lambda Q: constrained(Q, T_hot)[0])
assert abs(numeric_hot - hot_curvature) < 0.01
assert hot_curvature > 0 > curvature(T_cold)
Q_scan = np.linspace(0, 0.045, 91)
hot_scan = np.array([constrained(Q, T_hot)[0] for Q in Q_scan])
cold_scan = np.array([constrained(Q, T_cold)[0] for Q in Q_scan])
assert np.argmin(hot_scan) == 0 and np.argmin(cold_scan) > 0
Q_cold = Q_scan[np.argmin(cold_scan)]
cold_gain = cold_scan[0] - cold_scan.min()

# Explicit finite crystals: distribution of the sum of cell displacements.
cell_u = np.linspace(-0.084, 0.084, 281)
single = np.exp(-potential(cell_u) / (k * T_hot))
density = single / single.sum()
Q_test = 0.015
finite_difference_F = {}
cells = 1
while cells < 128:
    density = np.convolve(density, density)
    density[density < 1e-60] = 0.0
    cells *= 2
    middle = (len(density) - 1) // 2
    shift = cells * int(round(Q_test / (cell_u[1] - cell_u[0])))
    finite_difference_F[cells] = (-k * T_hot / cells * np.log(
        density[middle + shift] / density[middle]) - J * Q_test**2 / 2)
extrapolated_F = 2 * finite_difference_F[128] - finite_difference_F[64]
exact_F = constrained(Q_test, T_hot)[0] - constrained(0.0, T_hot)[0]
assert abs(extrapolated_F - exact_F) < 2e-5

# Without anharmonicity, heating leaves the negative curvature unchanged.
harmonic_hot = curvature(T_hot, b=0.0)
harmonic_cold = curvature(T_cold, b=0.0)
assert abs(harmonic_hot + A) < 0.01 and abs(harmonic_cold + A) < 0.01

# Energy and entropy parts of the hot free-energy curvature.
energy_part = even_curvature(lambda Q: constrained(Q, T_hot)[1])
entropy_part = numeric_hot - energy_part
temperature_slope = (curvature(T_hot + 5) - curvature(T_hot - 5)) / 10
assert abs(entropy_part - T_hot * temperature_slope) < 0.05
assert energy_part < 0 < entropy_part
rms_hot = np.sqrt(local_average(T_hot)[3] @ grid**2)

# Gaussian variational approximation (self-consistent phonons).
nodes, gauss_weight = np.polynomial.hermite_e.hermegauss(10)
gauss_weight = gauss_weight / gauss_weight.sum()


def gaussian_trial(Q, T):
    def free(width):
        energy = gauss_weight @ potential(Q + width * nodes)
        entropy_term = 0.5 * k * T * np.log(2 * np.pi * np.e * width**2)
        return energy - entropy_term - J * Q**2 / 2
    return minimize_scalar(free, bounds=(0.003, 0.06), method="bounded",
                           options={"xatol": 1e-10})


trial = gaussian_trial(0.0, T_hot)
trial_curvature = -A + 3 * B * trial.x**2
numeric_trial = even_curvature(lambda Q: gaussian_trial(Q, T_hot).fun)
assert abs(numeric_trial - trial_curvature) < 0.05
assert abs(k * T_hot / trial.x**2 - (J - A + 3 * B * trial.x**2)) < 0.05
for Q in (0.0, 0.01, 0.02, 0.03):
    assert gaussian_trial(Q, T_hot).fun > constrained(Q, T_hot)[0]
T_gaussian = J * u0**2 / (3 * k)
T_gaussian_numeric = brentq(lambda T: even_curvature(
    lambda Q: gaussian_trial(Q, T).fun), 1000, 4000, xtol=0.01)
assert abs(T_gaussian - T_gaussian_numeric) < 1.0

# Strain relaxation: quartic threshold and a strong-coupling example.
weight_c = local_average(Tc)[3]
second = weight_c @ grid**2
fourth_cumulant = weight_c @ grid**4 - 3 * second**2
quartic = -k * Tc * fourth_cumulant / (24 * second**4)
step = 0.003
quartic_numeric = (constrained(step, Tc)[0] - constrained(0.0, Tc)[0]) / step**4
assert abs(quartic_numeric / quartic - 1) < 0.01
strain_gain = 0.05
Q_strain = np.linspace(0.3 * u0, 2 * u0, 69)


def strained_difference(T):
    reference = constrained(0.0, T)[0]
    values = np.array([constrained(Q, T)[0] for Q in Q_strain])
    return values - reference - strain_gain * (Q_strain / u0)**4


T_coexist = brentq(lambda T: strained_difference(T).min(), Tc, 1.5 * Tc,
                   xtol=0.1)
jump_index = int(np.argmin(strained_difference(T_coexist)))
assert 0 < jump_index < len(Q_strain) - 1
assert curvature(T_coexist) > 0 and T_coexist > Tc
T_between = 0.5 * (Tc + T_coexist)
assert curvature(T_between) > 0 > strained_difference(T_between).min()

# Quantum nuclei: local Hamiltonian and its static susceptibility.
x = np.linspace(-0.105, 0.105, 401)
dx = x[1] - x[0]
kinetic_scale = const.hbar**2 / (2 * mass) / const.e * 1e18
separation = np.subtract.outer(np.arange(401), np.arange(401))
safe = np.where(separation == 0, 1, separation)
kinetic = np.where(separation == 0, np.pi**2 / 3,
                   2.0 * (1 - 2 * (np.abs(separation) % 2)) / safe**2)
hamiltonian = kinetic_scale / dx**2 * kinetic + np.diag(potential(x))
levels, states = np.linalg.eigh(hamiltonian)
E = levels[:150]
dipole2 = (states[:, :150].T @ (x[:, None] * states[:, :150]))**2
gap = E[None, :] - E[:, None]
np.fill_diagonal(gap, 1.0)


def quantum_susceptibility(T):
    p = np.exp(-(E - E[0]) / (k * T))
    p /= p.sum()
    kernel = (p[:, None] - p[None, :]) / gap
    np.fill_diagonal(kernel, p / (k * T))
    return np.sum(dipole2 * kernel)


def quantum_free(energies, T):
    return energies[0] - k * T * np.log(
        np.exp(-(energies - energies[0]) / (k * T)).sum())


field = 0.5
levels_field = np.linalg.eigvalsh(hamiltonian - field * np.diag(x))
chi_numeric = -2 * (quantum_free(levels_field, T_hot)
                    - quantum_free(levels, T_hot)) / field**2
assert abs(chi_numeric / quantum_susceptibility(T_hot) - 1) < 1e-3
Tc_quantum = brentq(lambda T: 1 / quantum_susceptibility(T) - J, 1500, 4000)
quantum_cold_curvature = 1 / quantum_susceptibility(10.0) - J
assert quantum_cold_curvature < 0
assert 0 < Tc - Tc_quantum < 0.05 * Tc

# Three arms of the X mode, with coupling that favours a single arm.
axis_u = np.linspace(-0.084, 0.084, 51)
X, Y, Z = np.meshgrid(axis_u, axis_u, axis_u, indexing="ij")
arm_coupling = 3.0
V_three = (potential(X) + potential(Y) + potential(Z) + arm_coupling * B / 4
           * (X**2 * Y**2 + Y**2 * Z**2 + Z**2 * X**2))


def three_arm_curvature(T):
    weight = np.exp(-V_three / (k * T))
    return k * T * weight.sum() / np.sum(weight * X**2) - J


T_three = brentq(three_arm_curvature, 300, 5000, xtol=0.1)
assert T_three < Tc
T_soft = brentq(lambda T: curvature(T, a=1.2 * A), 500, 8000)
assert T_soft > Tc


# Finite-range coupling: Monte Carlo at two crystal sizes.
def lattice_order(L, temperatures, sweeps, rng):
    u = np.full((len(temperatures), L, L, L), u0)
    kT = k * np.array(temperatures)[:, None, None, None]
    parity = np.indices((L, L, L)).sum(axis=0) % 2
    masks = (parity == 0, parity == 1)
    total = np.zeros(len(temperatures))
    kept = 0
    for sweep in range(sweeps):
        for mask in masks:
            neighbours = sum(np.roll(u, direction, axis=axis)
                             for axis in (1, 2, 3) for direction in (-1, 1))
            change = 0.07 * (rng.random(u.shape) - 0.5)
            new = u + change
            cost = potential(new) - potential(u) - J / 6 * neighbours * change
            probability = np.exp(np.minimum(0.0, -cost / kT))
            accept = (rng.random(u.shape) < probability) & mask
            u = np.where(accept, new, u)
        if sweep >= 500:
            total += u.mean(axis=(1, 2, 3))**2
            kept += 1
    return total / kept


fractions = np.array([0.5, 0.7, 0.8, 0.9, 1.0])
rng = np.random.default_rng(7)
order_small = lattice_order(6, fractions * Tc, 4000, rng)
order_large = lattice_order(12, fractions * Tc, 4000, rng)
size_ratio = order_small / order_large
# A ratio near 1 means order; near 8 (the volume ratio) means no order.
assert size_ratio[0] < 1.3 and size_ratio[-1] > 4.0

print(f"Input well depth: {depth:.3f} eV per formula unit")
print(f"Input static displacement u0: {u0:.3f} nm")
print(f"Input coupling ratio J/A: {J/A:.2f}")
print(f"Input hot and cold temperatures: {T_hot:.0f}, {T_cold:.0f} K")
print(f"A: {A:.1f} eV/nm^2")
print(f"B: {B:.4e} eV/nm^4")
print(f"J: {J:.1f} eV/nm^2")
print(f"Moving mass per formula unit: {mass/const.atomic_mass:.3f} u")
print(f"Harmonic frequency: {frequency_THz(A):.3f} i THz")
print(f"Harmonic wavenumber: {frequency_THz(A)*1e10/const.c:.1f} i cm^-1")
print(f"Unstable modes on 4x4x4 lattice: {unstable_modes} of 64")
print(f"Exact long-range-model Tc: {Tc:.1f} K")
print(f"Thermal energy kT at hot temperature: {k*T_hot:.4f} eV")
print(f"Hot local rms displacement: {rms_hot:.5f} nm")
print(f"Hot free-energy curvature: {hot_curvature:.3f} eV/nm^2")
print(f"Hot energy part of curvature: {energy_part:.3f} eV/nm^2")
print(f"Hot entropy part of curvature: {entropy_part:.3f} eV/nm^2")
print(f"Hot static-stiffness frequency: {frequency_THz(hot_curvature):.3f} THz")
print(f"Cold free-energy curvature: {curvature(T_cold):.3f} eV/nm^2")
print(f"Cold mean displacement: {Q_cold:.4f} nm")
print(f"Cold free-energy gain: {cold_gain*1000:.2f} meV per formula unit")
print(f"B=0 curvature, hot and cold: {harmonic_hot:.2f}, {harmonic_cold:.2f} eV/nm^2")
print(f"F(Q)-F(0), hot, Q={Q_test:.3f} nm: {exact_F*1000:.4f} meV")
print(f"Same from 64 cells: {finite_difference_F[64]*1000:.4f} meV")
print(f"Same from 128 cells: {finite_difference_F[128]*1000:.4f} meV")
print(f"Same extrapolated in cell number: {extrapolated_F*1000:.4f} meV")
print(f"Gaussian-trial instability temperature: {T_gaussian:.1f} K")
print(f"Gaussian-trial hot rms width: {trial.x:.5f} nm")
print(f"Gaussian-trial hot curvature: {trial_curvature:.3f} eV/nm^2")
print(f"Strain threshold for first order: {quartic*u0**4*1000:.2f} meV")
print(f"Strong strain gain used: {strain_gain*1000:.1f} meV")
print(f"Coexistence temperature with strain: {T_coexist:.1f} K")
print(f"Displacement jump with strain: {Q_strain[jump_index]:.4f} nm")
print(f"Quantum-nuclei Tc: {Tc_quantum:.1f} K")
print(f"Quantum curvature at 10 K: {quantum_cold_curvature:.2f} eV/nm^2")
print(f"Three-arm biquadratic coefficient / (B/4): {arm_coupling:.1f}")
print(f"Three-arm local-stability temperature: {T_three:.1f} K")
print(f"Local-stability temperature with A up 20 percent: {T_soft:.1f} K")
print("Short-range lattice: T/Tc, rms Q for 6^3 and 12^3 (nm), ratio of Q^2")
for f, qs, ql, ratio in zip(fractions, order_small, order_large, size_ratio):
    print(f"  {f:.2f}  {np.sqrt(qs):.5f}  {np.sqrt(ql):.5f}  {ratio:.2f}")
print("all assertions hold")
```

Output:

```
Input well depth: 0.090 eV per formula unit
Input static displacement u0: 0.030 nm
Input coupling ratio J/A: 1.50
Input hot and cold temperatures: 2900, 1500 K
A: 400.0 eV/nm^2
B: 4.4444e+05 eV/nm^4
J: 600.0 eV/nm^2
Moving mass per formula unit: 31.998 u
Harmonic frequency: 5.527 i THz
Harmonic wavenumber: 184.4 i cm^-1
Unstable modes on 4x4x4 lattice: 7 of 64
Exact long-range-model Tc: 2668.3 K
Thermal energy kT at hot temperature: 0.2499 eV
Hot local rms displacement: 0.02008 nm
Hot free-energy curvature: 19.789 eV/nm^2
Hot energy part of curvature: -222.978 eV/nm^2
Hot entropy part of curvature: 242.768 eV/nm^2
Hot static-stiffness frequency: 1.229 THz
Cold free-energy curvature: -115.801 eV/nm^2
Cold mean displacement: 0.0225 nm
Cold free-energy gain: 15.75 meV per formula unit
B=0 curvature, hot and cold: -400.00, -400.00 eV/nm^2
F(Q)-F(0), hot, Q=0.015 nm: 4.4645 meV
Same from 64 cells: 4.0962 meV
Same from 128 cells: 4.2806 meV
Same extrapolated in cell number: 4.4650 meV
Gaussian-trial instability temperature: 2088.8 K
Gaussian-trial hot rms width: 0.01909 nm
Gaussian-trial hot curvature: 85.836 eV/nm^2
Strain threshold for first order: 34.43 meV
Strong strain gain used: 50.0 meV
Coexistence temperature with strain: 2885.8 K
Displacement jump with strain: 0.0300 nm
Quantum-nuclei Tc: 2663.4 K
Quantum curvature at 10 K: -353.24 eV/nm^2
Three-arm biquadratic coefficient / (B/4): 3.0
Three-arm local-stability temperature: 1224.3 K
Local-stability temperature with A up 20 percent: 3300.4 K
Short-range lattice: T/Tc, rms Q for 6^3 and 12^3 (nm), ratio of Q^2
  0.50  0.02295  0.02268  1.02
  0.70  0.01445  0.01371  1.11
  0.80  0.00865  0.00435  3.96
  0.90  0.00625  0.00207  9.10
  1.00  0.00472  0.00168  7.86
all assertions hold
```
